# How fast a constant plasma current charges an oxide layer: verification in Python

```python
"""
Result under test: a constant net current density J charges an oxide layer of
thickness d to the voltage V in the time t = eps_r * eps0 * V / (J * d),
if no charge leaks away. For J = 1 mA/cm^2, d = 1 um, V = 10 V: about 35 us.

eps_r : static relative permittivity of the oxide
eps0  : vacuum permittivity
leak fraction f : ohmic leakage current at the target voltage, divided by J
The voltage is tested by a finite-volume solution of Poisson's equation and
the time by numerical integration. All quantities are in SI units internally.
"""
import numpy as np
from scipy.constants import epsilon_0, elementary_charge
from scipy.integrate import solve_ivp
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

micro = 1e-6
eps_r = 3.9
current_density = 1e-3 / 1e-4       # 1 mA/cm^2 in A/m^2
thickness = 1 * micro
target_voltage = 10.0
cell = 0.2 * micro
gap = 40 * micro


def centre_voltage(sigma, layer, strip_half_width, domain_half_width,
                   upper_plane_earthed):
    """Surface voltage at the middle of a charged strip on an oxide layer.

    The substrate is earthed. The upper plane is earthed or passes no flux.
    The side walls pass no flux; the left one is the symmetry plane.
    """
    n_layer = round(layer / cell)
    n_z = n_layer + round(gap / cell) - 1
    n_x = round(domain_half_width / cell)
    # Permittivity of the vertical links, from the substrate upwards
    link = np.where(np.arange(n_z + 1) < n_layer, eps_r, 1.0)
    if not upper_plane_earthed:
        link[-1] = 0.0
    vertical = diags([-link[1:-1], link[:-1] + link[1:], -link[1:-1]],
                     [-1, 0, 1])
    # A horizontal link at the surface lies half in oxide, half in vacuum
    node = np.arange(1, n_z + 1)
    side_eps = np.where(node < n_layer, eps_r, 1.0)
    side_eps[n_layer - 1] = (eps_r + 1) / 2
    side_diagonal = np.full(n_x, 2.0)
    side_diagonal[[0, -1]] = 1.0
    off = -np.ones(n_x - 1)
    horizontal = diags([off, side_diagonal, off], [-1, 0, 1])
    matrix = (kron(identity(n_x), vertical)
              + kron(horizontal, diags([side_eps], [0])))
    charge = np.zeros((n_x, n_z))
    charge[:round(strip_half_width / cell), n_layer - 1] = sigma * cell
    phi = spsolve((epsilon_0 * matrix).tocsc(), charge.ravel())
    return phi.reshape(n_x, n_z)[0, n_layer - 1]


# Closed formulas
capacitance = eps_r * epsilon_0 / thickness
sigma = capacitance * target_voltage
time_formula = eps_r * epsilon_0 * target_voltage / (
    current_density * thickness)
field = target_voltage / thickness

# Uniformly charged layer: Poisson's equation gives voltage per charge
small_domain = 4 * micro
v_uniform = centre_voltage(sigma, thickness, small_domain, small_domain, False)
assert abs(v_uniform / target_voltage - 1) < 1e-8
capacitance_poisson = sigma / v_uniform


def integrate_charging(leak_fraction, end_time):
    """Integrate the surface voltage; return crossing times and last voltage."""
    def rate(t, v):
        leak = leak_fraction * current_density * v / target_voltage
        return (current_density - leak) / capacitance_poisson

    def crossing(t, v):
        return v[0] - target_voltage

    run = solve_ivp(rate, (0, end_time), [0.0], events=crossing,
                    max_step=1 * micro, rtol=1e-9, atol=1e-10)
    return run.t_events[0], run.y[0, -1]


crossings, _ = integrate_charging(0.0, 100 * micro)
assert len(crossings) == 1
time_numeric = crossings[0]
assert abs(time_numeric / time_formula - 1) < 1e-6
assert abs(time_numeric / micro - 35) < 1      # the claim, "about 35 us"

# Twice the thickness: half the time to the same voltage, same time to a field
double = 2 * thickness
v_double = centre_voltage(sigma, double, small_domain, small_domain, False)
time_double = target_voltage * sigma / (v_double * current_density)
assert abs(time_double / time_numeric - 0.5) < 1e-6
time_same_field = field * double * sigma / (v_double * current_density)
assert abs(time_same_field / time_numeric - 1) < 1e-6

# Empty gap above the surface, closed by an earthed plane
v_gap = centre_voltage(sigma, thickness, small_domain, small_domain, True)
v_gap_formula = target_voltage / (1 + thickness / (eps_r * gap))
assert abs(v_gap / v_gap_formula - 1) < 1e-8

# Charged strips of finite width, same surface charge
wide_half, narrow_half = 20 * micro, 1 * micro
v_wide = centre_voltage(sigma, thickness, wide_half, 40 * micro, False)
v_narrow = centre_voltage(sigma, thickness, narrow_half, 40 * micro, False)
assert 0.98 < v_wide / target_voltage < 1
assert v_narrow / target_voltage < 0.9

# Ohmic leakage
delay = {}
for f in (0.01, 0.5):
    crossings, _ = integrate_charging(f, 100 * micro)
    assert len(crossings) == 1
    delay[f] = crossings[0] / time_numeric
    assert abs(delay[f] / (-np.log(1 - f) / f) - 1) < 1e-6
assert abs(delay[0.01] - (1 + 0.01 / 2)) < 1e-4
strong_leak = 1.25
crossings, v_final = integrate_charging(strong_leak, 1000 * micro)
assert len(crossings) == 0
assert abs(v_final - target_voltage / strong_leak) < 1e-5

print("INPUTS")
print(f"net current density: {current_density:.1f} A/m^2")
print(f"oxide thickness: {thickness / micro:.1f} um")
print(f"relative permittivity: {eps_r:.1f}")
print(f"vacuum permittivity: {epsilon_0:.4e} F/m")
print(f"target voltage: {target_voltage:.1f} V")
print("CHARGING WITHOUT LEAKAGE")
print(f"capacitance per area: {capacitance:.4e} F/m^2")
print(f"surface charge at target: {sigma:.4e} C/m^2")
number = sigma / elementary_charge * micro**2
print(f"elementary charges per um^2: {number:.0f}")
print(f"oxide field at target: {field:.2e} V/m")
print(f"charging rate: {current_density / capacitance * micro:.4f} V/us")
print(f"time from formula: {time_formula / micro:.2f} us")
print(f"time from Poisson and integration: {time_numeric / micro:.2f} us")
print(f"time to target voltage, 2 um oxide: {time_double / micro:.2f} us")
print(f"time to same field, 2 um oxide: {time_same_field / micro:.2f} us")
print("LIMITS OF THE PLATE MODEL, SAME SURFACE CHARGE")
print(f"empty gap above surface: {gap / micro:.0f} um")
print(f"voltage with earthed plane above gap: {v_gap:.3f} V")
print(f"wide strip, full width: {2 * wide_half / micro:.0f} um")
print(f"wide strip, centre voltage: {v_wide:.2f} V")
print(f"narrow strip, full width: {2 * narrow_half / micro:.0f} um")
print(f"narrow strip, centre voltage: {v_narrow:.1f} V")
print("OHMIC LEAKAGE")
for f, ratio in delay.items():
    print(f"leak fraction {f:.2f}: time ratio {ratio:.4f}, "
          f"time {ratio * time_numeric / micro:.2f} us")
print(f"leak fraction {strong_leak:.2f}: final voltage {v_final:.2f} V")
print("every check passed")
```

It prints:

```
INPUTS
net current density: 10.0 A/m^2
oxide thickness: 1.0 um
relative permittivity: 3.9
vacuum permittivity: 8.8542e-12 F/m
target voltage: 10.0 V
CHARGING WITHOUT LEAKAGE
capacitance per area: 3.4531e-05 F/m^2
surface charge at target: 3.4531e-04 C/m^2
elementary charges per um^2: 2155
oxide field at target: 1.00e+07 V/m
charging rate: 0.2896 V/us
time from formula: 34.53 us
time from Poisson and integration: 34.53 us
time to target voltage, 2 um oxide: 17.27 us
time to same field, 2 um oxide: 34.53 us
LIMITS OF THE PLATE MODEL, SAME SURFACE CHARGE
empty gap above surface: 40 um
voltage with earthed plane above gap: 9.936 V
wide strip, full width: 40 um
wide strip, centre voltage: 9.94 V
narrow strip, full width: 2 um
narrow strip, centre voltage: 7.3 V
OHMIC LEAKAGE
leak fraction 0.01: time ratio 1.0050, time 34.71 us
leak fraction 0.50: time ratio 1.3863, time 47.87 us
leak fraction 1.25: final voltage 8.00 V
every check passed
```
